# Freeze-Out of Acoustic Broadening for a Zero-Momentum GaAs Exciton: verification in Python

```python
# Result under test: for one parabolic exciton band and one-phonon processes,
# an exciton at rest (mass M) absorbs only longitudinal acoustic phonons
# of energy E0 = 2 M s^2 in bulk, so its width follows the Bose factor n(E0),
# with temperature scale T0 = E0/k_B.
# The light exciton branch of GaAs is left out; scattering into it would
# dominate the width at 0.2 K.
# Symbols: s sound speed, q0 = 2 M s/hbar, D deformation potential, rho density,
# x = q/q0, k = K/q0 (K = exciton wave vector), t = T/T0.
# Width means hbar times the golden-rule scattering-out rate.
# All material inputs are rough typical GaAs values.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import zeta

hbar, kB, eV, m0 = const.hbar, const.k, const.e, const.m_e
mass_e, mass_h = 0.067, 0.45
s, rho, D_eV = 5000.0, 5320.0, 8.5
photon_eV, refractive_index = 1.515, 3.6
radius_nm, binding_meV, splitting_meV = 12.0, 4.2, 0.08
lattice_nm, well_nm = 0.565, 10.0
M = (mass_e + mass_h) * m0
D = D_eV * eV
q0 = 2 * M * s / hbar
E0 = 2 * M * s**2
T0 = E0 / kB
rate_unit = D**2 * q0**3 / (2 * np.pi * rho * hbar * s**2)
width_unit = hbar * rate_unit / eV * 1e6  # micro-eV


def bose(x, t):
    return 1 / np.expm1(np.minimum(x / t, 700.0))


def gaussian(energy, sigma):
    return np.exp(-0.5 * (energy / sigma)**2) / (sigma * np.sqrt(2 * np.pi))


# Conservation solved from the two dispersions.
def mismatch(q):
    return ((hbar * q)**2 / (2 * M) - hbar * s * q) / eV


q_root = brentq(mismatch, 1e6, 1e9, xtol=1e-3)
assert abs(hbar * s * q_root / E0 - 1) < 1e-8


# Direct momentum sum with a narrow Gaussian as the energy delta function.
def direct_rate(k, t, emission=False, sigma=0.01):
    x_max = 1.3 + 2 * k
    nx, nmu = int(x_max / 0.001), 2400
    dx, dmu = x_max / nx, 2 / nmu
    x = (np.arange(nx) + 0.5) * dx
    weight = x**3 * (bose(x, t) + (1 if emission else 0))
    sign = -1 if emission else 1
    total = 0.0
    for mu in -1 + (np.arange(nmu) + 0.5) * dmu:
        change = x**2 + sign * (2 * k * x * mu - x)
        total += np.dot(weight, gaussian(change, sigma))
    coupling = hbar * D**2 / (2 * rho * s)
    return (2 * np.pi / hbar) / (2 * np.pi)**2 * coupling \
        * q0**4 / E0 * total * dx * dmu


# Reduced rates after the angle has been removed analytically.
def thermal_integral(low, high, t):
    top = min(high, low + 60 * t)
    return quad(lambda x: x**2 * bose(x, t) if x > 0 else 0.0,
                low, top, epsabs=1e-14, epsrel=1e-10, limit=200)[0]


def absorption_rate(k, t):
    return rate_unit * thermal_integral(max(0, 1 - 2*k), 1 + 2*k, t) / (4*k)


def emission_rate(k, t):
    top = 2 * k - 1
    if top <= 0:
        return 0.0
    return rate_unit * (thermal_integral(0, top, t) + top**3 / 3) / (4 * k)


k_photon = refractive_index * photon_eV * eV / (hbar * const.c) / q0
errors = []
for t in (0.3, 1.0, 3.0):
    errors.append(direct_rate(0.0, t) / (rate_unit * bose(1.0, t)) - 1)
for k in (0.3, k_photon, 1.5):
    errors.append(direct_rate(k, 1.0) / absorption_rate(k, 1.0) - 1)
errors.append(direct_rate(1.5, 1.0, True) / emission_rate(1.5, 1.0) - 1)
bulk_error = max(abs(e) for e in errors)
assert bulk_error < 0.005  # finite Gaussian width
for k in (0.0, 0.3):  # no emission from a subsonic exciton
    assert direct_rate(k, 1.0, True) / rate_unit < 0.005
assert abs(absorption_rate(1e-3, 1.0) / (rate_unit*bose(1.0, 1.0)) - 1) < 1e-4

# Limits of the Bose factor and the knee of the width curve.
assert abs(bose(1.0, 8.0) - (8.0 - 0.5 + 1 / 96)) < 1e-4
assert abs(bose(1.0, 0.1) / np.exp(-10) - 1) < 1e-4


def bose_slope(t, h=1e-4):
    return (bose(1.0, t*(1 + h)) - bose(1.0, t*(1 - h))) / (2 * h * t)


knee = brentq(lambda t: bose_slope(t) - 0.5, 0.1, 2.0)
y = 1 / knee
assert abs(y**2 * np.exp(y) / np.expm1(y)**2 - 0.5) < 1e-6

# Photon-created bulk exciton, if faster than sound (k > 1/2):
# constant plus T^3 at the lowest temperatures.
assert k_photon > 0.5
residual = rate_unit * (2 * k_photon - 1)**3 / (12 * k_photon)
t_low = 0.008
thermal_part = (absorption_rate(k_photon, t_low)
                + emission_rate(k_photon, t_low) - residual)
cubic = rate_unit * zeta(3) * t_low**3 / k_photon
assert abs(thermal_part / cubic - 1) < 1e-3


# Form factor of the 1s exciton, checked by a Fourier integral.
def form_1s(ka):
    return (1 + (ka / 2)**2)**-2


ka_electron = mass_h / (mass_e + mass_h) * q0 * radius_nm * 1e-9
fourier = quad(lambda r: 4 * r**2 * np.exp(-2*r)
               * np.sinc(ka_electron * r / np.pi), 0, 40)[0]
assert abs(fourier - form_1s(ka_electron)) < 1e-8


# Quantum well: z = q_z/q0, u = (in-plane wave vector/q0)^2.
def well_form(z):
    a = z * q0 * well_nm * 1e-9 / 2
    return np.sinc(a / np.pi) / (1 - (a / np.pi)**2)


z_test = 5.0
phase = z_test * q0 * well_nm * 1e-9
overlap = quad(lambda v: 2 * np.cos(np.pi*v)**2 * np.cos(phase*v),
               -0.5, 0.5)[0]
assert abs(overlap - well_form(z_test)) < 1e-8


def well_phonon(z):
    return 0.5 * (1 + np.sqrt(1 + 4 * z**2))


for z in (0.01, 0.5, 3.0, 20.0):
    root = brentq(lambda u: u - np.sqrt(u + z**2), 0.5, 100.0)
    assert root >= 1 and abs(root - well_phonon(z)) < 1e-8


def well_rate(t, z_max=60.0):
    dz = 0.002
    z = (np.arange(int(z_max / dz)) + 0.5) * dz
    x = well_phonon(z)
    return np.sum(well_form(z)**2 * x * bose(x, t) / (2 - 1/x)) * dz


def direct_well_rate(t, sigma=0.02):
    dz, du = 0.1, 0.01
    u = (np.arange(7000) + 0.5) * du
    total = 0.0
    for z in (np.arange(600) + 0.5) * dz:
        x = np.sqrt(u + z**2)
        total += well_form(z)**2 * np.sum(x * bose(x, t)
                                          * gaussian(u - x, sigma))
    return 0.5 * total * du * dz


well_error = abs(direct_well_rate(2.0) / well_rate(2.0) - 1)
assert well_error < 0.005  # finite Gaussian width and grid


def well_slope(t, z_max, h=1e-3):
    return (well_rate(t*(1 + h), z_max)
            - well_rate(t*(1 - h), z_max)) / (2 * h * t)


def well_knee(z_max):
    classical = well_slope(1e4, z_max)
    return brentq(lambda t: well_slope(t, z_max)/classical - 0.5, 0.1, 50)


knee_well = well_knee(60.0)
knee_shift = well_knee(120.0) - knee_well
assert abs(knee_shift) < 0.01 * knee_well
assert knee_well > knee
activation = np.log(well_rate(0.0505) / well_rate(0.0495)) \
    / (1/0.0495 - 1/0.0505)
assert 1.0 < activation < 1.06


def scale_kelvin(total_mass, speed):
    return 2 * total_mass * m0 * speed**2 / kB


print("INPUTS (rough typical GaAs values)")
print(f"electron mass = {mass_e:.3f} m0; hole mass = {mass_h:.2f} m0")
print(f"exciton mass M = {M/m0:.3f} m0")
print(f"LA sound speed = {s:.0f} m/s; density = {rho:.0f} kg/m^3")
print(f"deformation potential = {D_eV:.1f} eV")
print(f"photon energy = {photon_eV:.3f} eV; index = {refractive_index:.1f}")
print("MAIN RESULT, exciton at rest in bulk")
print(f"phonon wave vector q0 = {q0*1e-9:.4f} nm^-1")
print(f"phonon energy 2Ms^2 = {E0/eV*1e3:.4f} meV")
print(f"temperature scale T0 = {T0:.3f} K")
print(f"occupation at T0 = {bose(1.0, 1.0):.4f}")
print(f"half-slope knee = {knee:.4f} T0 = {knee*T0:.3f} K")
print(f"width per unit occupation = {width_unit:.3f} micro-eV")
print(f"classical slope = {width_unit/T0:.3f} micro-eV/K")
print("WIDTHS: K=0 / linear law / photon K (micro-eV)")
for T in (0.1, 0.2, 0.5, 1.0, T0, 4.2, 10.0):
    t = T / T0
    at_rest = width_unit * bose(1.0, t)
    moving = hbar / eV * 1e6 * (absorption_rate(k_photon, t)
                              + emission_rate(k_photon, t))
    print(f"T={T:.3f} K: {at_rest:.3e} / {width_unit*t:.4f} / {moving:.3e}")
print(f"width/linear law at 0.2 K = {bose(1., .2/T0)*T0/.2:.2e}")
print(f"width/linear law at 4.2 K = {bose(1., 4.2/T0)*T0/4.2:.3f}")
print("NEGLECTED EFFECTS")
print(f"photon wave vector = {k_photon*q0*1e-9:.4f} nm^-1")
print(f"photon wave vector/q0 = {k_photon:.3f}")
print(f"exciton speed/sound speed at photon K = {2*k_photon:.3f}")
print(f"T=0 width at photon K = {hbar*residual/eV*1e6:.2e} micro-eV")
print(f"longitudinal-transverse splitting (rough) = {splitting_meV:.2f} meV")
print(f"longitudinal-transverse splitting/E0 = {splitting_meV*1e-3*eV/E0:.2f}")
for label, hole, speed in (("[100]", 0.35, 4700.), ("[111]", 0.90, 5400.)):
    print(f"{label}: hole {hole:.2f} m0, s {speed:.0f} m/s, "
          f"T0 {scale_kelvin(mass_e+hole, speed):.2f} K")
print(f"TA branch: s 3000 m/s, T0 {scale_kelvin(M/m0, 3000.):.2f} K")
print(f"E0/binding energy ({binding_meV:.1f} meV) = "
      f"{E0/eV*1e3/binding_meV:.3f}")
print(f"q0/(2 pi/lattice constant) = "
      f"{q0*lattice_nm*1e-9/(2*np.pi):.4f}")
print(f"exciton radius (rough) = {radius_nm:.0f} nm")
print(f"electron form factor at q0 = {form_1s(ka_electron):.3f}")
print(f"K=0 width at T0 / E0 = {width_unit*1e-6*eV*bose(1.,1.)/E0:.4f}")
print(f"{well_nm:.0f} nm well (zero in-plane radius): half-slope knee = {knee_well*T0:.2f} K")
print(f"well knee shift, doubled q_z cutoff = {knee_shift*T0:.1e} K")
print(f"well activation/E0 near T0/20 = {activation:.3f}")
print("NUMERICAL CHECKS")
print(f"largest bulk rate discrepancy = {bulk_error:.1e}")
print(f"well rate discrepancy = {well_error:.1e}")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough typical GaAs values)
electron mass = 0.067 m0; hole mass = 0.45 m0
exciton mass M = 0.517 m0
LA sound speed = 5000 m/s; density = 5320 kg/m^3
deformation potential = 8.5 eV
photon energy = 1.515 eV; index = 3.6
MAIN RESULT, exciton at rest in bulk
phonon wave vector q0 = 0.0447 nm^-1
phonon energy 2Ms^2 = 0.1470 meV
temperature scale T0 = 1.706 K
occupation at T0 = 0.5820
half-slope knee = 0.3352 T0 = 0.572 K
width per unit occupation = 1.234 micro-eV
classical slope = 0.723 micro-eV/K
WIDTHS: K=0 / linear law / photon K (micro-eV)
T=0.100 K: 4.832e-08 / 0.0723 / 2.671e-03
T=0.200 K: 2.442e-04 / 0.1447 / 4.973e-03
T=0.500 K: 4.211e-02 / 0.3617 / 3.509e-02
T=1.000 K: 2.739e-01 / 0.7234 / 1.970e-01
T=1.706 K: 7.180e-01 / 1.2337 / 5.793e-01
T=4.200 K: 2.463e+00 / 3.0382 / 2.283e+00
T=10.000 K: 6.634e+00 / 7.2337 / 6.514e+00
width/linear law at 0.2 K = 1.69e-03
width/linear law at 4.2 K = 0.811
NEGLECTED EFFECTS
photon wave vector = 0.0276 nm^-1
photon wave vector/q0 = 0.619
exciton speed/sound speed at photon K = 1.238
T=0 width at photon K = 2.23e-03 micro-eV
longitudinal-transverse splitting (rough) = 0.08 meV
longitudinal-transverse splitting/E0 = 0.54
[100]: hole 0.35 m0, s 4700 m/s, T0 1.22 K
[111]: hole 0.90 m0, s 5400 m/s, T0 3.72 K
TA branch: s 3000 m/s, T0 0.61 K
E0/binding energy (4.2 meV) = 0.035
q0/(2 pi/lattice constant) = 0.0040
exciton radius (rough) = 12 nm
electron form factor at q0 = 0.899
K=0 width at T0 / E0 = 0.0049
10 nm well (zero in-plane radius): half-slope knee = 3.15 K
well knee shift, doubled q_z cutoff = 4.4e-05 K
well activation/E0 near T0/20 = 1.027
NUMERICAL CHECKS
largest bulk rate discrepancy = 1.0e-03
well rate discrepancy = 2.2e-04
all assertions hold
```
